# Electric field at a sharp metal edge and its mesh-dependent peak: a numerical check

```python
"""
Result under test: at a sharp right-angled metal edge in a uniform dielectric,
  |E| = E0 * (g / (3 pi r))**(1/3)
for two deep, wide lines with gap g and nominal gap field E0 = bias / g.
A mesh of spacing h then reports a peak growing as h**(-1/3), without limit.
An edge shaped like an equipotential of the sharp edge, with apex radius R << g,
has the finite peak E0 * (g / (pi R))**(1/3). The prefactor depends on the shape,
so a circular fillet of the same radius has a different peak.
Symbols: d = g/2 is the distance from metal to the grounded midplane;
u = potential drop from the metal, in units of half the bias;
s = variable of the conformal map, with |E| = E0 / |s|;
nu = power of r in the potential, so the field varies as r**(nu - 1).
Solver lengths are in units of d, or of the box half-width for the pure wedge.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import RegularGridInterpolator
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi
STEPS = [(1, 0), (-1, 0), (0, 1), (0, -1)]


def solve_laplace(fixed, value, weight):
    """Solve the weighted five-point equations at all nodes not fixed."""
    free = ~fixed
    number = -np.ones(fixed.shape, dtype=int)
    count = int(free.sum())
    number[free] = np.arange(count)
    i, j = np.nonzero(free)
    own = number[i, j]
    diagonal, rhs = np.zeros(count), np.zeros(count)
    rows, cols, data = [], [], []
    for k, (di, dj) in enumerate(STEPS):
        c = weight[k][i, j]
        neighbour = number[i + di, j + dj]
        inside = neighbour >= 0
        diagonal += c
        rhs += np.where(inside, 0.0, c * value[i + di, j + dj])
        rows.append(own[inside])
        cols.append(neighbour[inside])
        data.append(-c[inside])
    rows.append(own)
    cols.append(own)
    data.append(diagonal)
    matrix = csc_matrix((np.concatenate(data),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count))
    result = value.copy()
    result[free] = spsolve(matrix, rhs, permc_spec="MMD_AT_PLUS_A")
    return result


def border_mask(shape):
    mask = np.zeros(shape, dtype=bool)
    mask[0, :] = mask[-1, :] = mask[:, 0] = mask[:, -1] = True
    return mask


def gap_solution(n, cap=1.0):
    """Metal at x<=0, y>=1; midplane y=0; cap dielectric fills x>0."""
    x, y = np.arange(-3*n, 4*n + 1)/n, np.arange(0, 4*n + 1)/n
    X, Y = np.meshgrid(x, y, indexing="ij")
    value = 1 - (2/pi)*np.arctan2(Y, X)
    value[0, :] = np.maximum(1 - y, 0)
    value[:, 0] = 1.0
    metal = (X <= 0) & (Y >= 1)
    value[metal] = 0.0
    right = np.where(X >= 0, cap, 1.0)
    left = np.where(X > 0, cap, 1.0)
    weight = np.array([right, left, (right + left)/2, (right + left)/2])
    return x, y, solve_laplace(metal | border_mask(X.shape), value, weight)


def edge_quotients(u, i, j, n):
    return np.array([u[i + 1, j]*n, u[i, j - 1]*n])


def mesh_peak(u, n):
    return n*max(np.abs(np.diff(u, axis=0)).max(),
                 np.abs(np.diff(u, axis=1)).max())


def grid_energy(u):
    a, b = np.diff(u, axis=0)**2, np.diff(u, axis=1)**2
    a[:, [0, -1]] *= 0.5
    b[[0, -1], :] *= 0.5
    return 0.5*(a.sum() + b.sum())


def wedge_function(X, Y):
    angle = np.mod(np.arctan2(-Y, -X), 2*pi)
    return np.hypot(X, Y)**(2/3)*np.sin(2*angle/3)


def wedge_solution(n, level):
    """Metal is the region wedge_function <= level; curved walls cut cells."""
    axis = np.arange(-n, n + 1)/n
    X, Y = np.meshgrid(axis, axis, indexing="ij")
    F = wedge_function(X, Y)
    metal = F <= level + 1e-12
    fixed = metal | border_mask(X.shape)
    value = np.where(metal, 0.0, F - level)
    arm = np.ones((4,) + X.shape)
    for k, (di, dj) in enumerate(STEPS):
        beyond = wedge_function(X + di/n, Y + dj/n)
        cut = (~fixed) & (beyond <= level + 1e-12)
        px, py = X[cut], Y[cut]
        low, high = np.zeros(px.size), np.ones(px.size)
        for _ in range(45):
            middle = (low + high)/2
            outside = wedge_function(px + middle*di/n,
                                     py + middle*dj/n) > level
            low = np.where(outside, middle, low)
            high = np.where(outside, high, middle)
        arm[k][cut] = high
    sx, sy = arm[0] + arm[1], arm[2] + arm[3]
    weight = np.array([2/(arm[0]*sx), 2/(arm[1]*sx),
                       2/(arm[2]*sy), 2/(arm[3]*sy)])
    return solve_laplace(fixed, value, weight)


def angular_power(cap, intervals=900):
    """Lowest nu from the angular eigenproblem; air fills the first third."""
    step = 1.5*pi/intervals
    eps = np.where(np.arange(intervals) < intervals//3, 1.0, cap)
    mass = (eps[:-1] + eps[1:])/2*step
    diagonal = (eps[:-1] + eps[1:])/step/mass
    off = -eps[1:-1]/step/np.sqrt(mass[:-1]*mass[1:])
    lowest = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select="i", select_range=(0, 0))[0]
    return np.sqrt(lowest)


def map_position(s):
    return (2*s + np.log((s - 1)/(s + 1)))/pi


def exact_enhancement(r):
    """E/E0 from the full map along a curve of constant arg s, r in units of d.

    The curve leaves the edge along the bisector, then bends away from it.
    """
    phase = np.exp(0.25j*pi)
    size = brentq(lambda a: abs(map_position(a*phase) - 1j) - r, 1e-3, 3)
    return 1/size


# Worked example: inputs
gap_nm, bias_V, radius_nm = 20.0, 1.0, 1.0
cap_k, work_eV, ionization_eV, density = 5.0, 4.5, 12.0, 8.5e28
half_nm = gap_nm/2
E0 = bias_V/(gap_nm*1e-9)/1e8      # MV/cm

# Exponents from the angular eigenproblem
nu_air, nu_cap = angular_power(1.0), angular_power(cap_k)
nu_cap_formula = (2/pi)*np.arctan(np.sqrt(1 + 2/cap_k))
assert abs(nu_air - 2/3) < 1e-4
assert abs(nu_cap - nu_cap_formula) < 1e-4

# Leading edge law against the full map
r_test = 1e-3
assert abs(exact_enhancement(r_test)*(3*pi*r_test/2)**(1/3) - 1) < 5e-3

# Sharp edge in the gap on successively halved meshes
meshes = [8, 16, 32, 64]
peaks, means, energies = [], [], []
for n in meshes:
    x, y, u = gap_solution(n)
    pair = edge_quotients(u, 3*n, n, n)
    peaks.append(mesh_peak(u, n))
    means.append(pair.mean())
    energies.append(grid_energy(u))
    assert abs(peaks[-1] - pair.max()) < 1e-9   # the peak sits at the edge
slope_peak = np.log2(peaks[-1]/peaks[-2])
slope_mean = np.log2(means[-1]/means[-2])
assert abs(slope_peak - 1/3) < 0.03   # next edge term still shifts the peak
assert abs(slope_mean - 1/3) < 0.012  # that term cancels in the mean
energy_ratio = (energies[1] - energies[2])/(energies[2] - energies[3])
assert 2.1 < energy_ratio < 3.0       # 2**(4/3) plus smooth h**2 errors

# Finite-difference potential against the conformal map (last mesh)
interpolate = RegularGridInterpolator((x, y), u)
map_error = 0.0
for s in [0.9 + 0.4j, 1.2 + 0.6j, 0.9 + 1.0j]:
    z = map_position(s)
    drop = 1 - np.angle(s*s - 1)/pi
    found = interpolate([[z.real, z.imag]])[0]
    map_error = max(map_error, abs(found - drop))
assert map_error < 4e-3

# Scheme factor from a pure wedge predicts the gap result
n = 64
pure = wedge_solution(n, 0.0)
scheme_factor = edge_quotients(pure, n, n, n).mean()/((2/3)*n**(1/3))
predicted = scheme_factor*(2*n/(3*pi))**(1/3)
assert abs(means[-1]/predicted - 1) < 0.015

# Rounded edge: the one-cell peak must converge
apex = np.sqrt(2)/8
true_peak = (2/3)*apex**(-1/3)
rounded = []
for n in meshes:
    k = n//8
    u_round = wedge_solution(n, apex**(2/3))
    quotient = u_round[n + k + 1, n - k - 1]*n/np.sqrt(2)
    rounded.append(quotient/true_peak)
assert abs(rounded[-1] - 1) < 0.04
assert abs(rounded[-1]/rounded[-2] - 1) < 0.04


# Rounded lines with the stated actual gap and radius
def radius_for(delta):
    q = np.sin(pi*delta)
    return gap_nm/(1 - delta)/pi*q**1.5/np.cos(pi*delta)


delta = brentq(lambda t: radius_for(t) - radius_nm, 1e-8, 0.45)
round_factor = 1/np.sqrt(np.sin(pi*delta))
round_simple = (gap_nm/(pi*radius_nm))**(1/3)

# Differentiate along the mapped equipotential: field and radius at its peak
log_rho = np.linspace(-3, 1, 20001)
curve = map_position(np.sqrt(1 + np.exp(log_rho + 1j*pi*(1 - delta))))
first = np.gradient(curve, log_rho)
second = np.gradient(first, log_rho)
field = 1/(pi*np.abs(first))
top = np.argmax(field)
curvature = abs((np.conj(first[top])*second[top]).imag)/abs(first[top])**3
numeric_radius = gap_nm/(1 - delta)/2/curvature
assert abs(field[top]/round_factor - 1) < 1e-3
assert abs(numeric_radius/radius_nm - 1) < 2e-3

# Neglected effect: dielectric cap over the line tops
cap_peaks = [mesh_peak(gap_solution(n, cap_k)[2], n) for n in (32, 64)]
cap_slope = np.log2(cap_peaks[1]/cap_peaks[0])
assert abs(cap_slope - (1 - nu_cap)) < 0.04

# Neglected effect: finite lines, 2d wide and 4d high, alternating bias
n = 32
xf, yf = np.arange(-2*n, 6*n + 1)/n, np.arange(0, 4*n + 1)/n
XF, YF = np.meshgrid(xf, yf, indexing="ij")
metal = (XF <= 0) & (YF >= 1) & (YF <= 3)
value = np.ones(XF.shape)
value[0, :] = np.clip(np.abs(yf - 2) - 1, 0, 1)
value[metal] = 0.0
finite = solve_laplace(metal | border_mask(XF.shape), value,
                       np.ones((4,) + XF.shape))
finite_ratio = edge_quotients(finite, 2*n, n, n).mean()/means[2]

# Neglected effects: metal screening and tunnelling through the gap
fermi_J = const.hbar**2*(3*pi**2*density)**(2/3)/(2*const.m_e)
screening_nm = 1e9*np.sqrt(2*const.epsilon_0*fermi_J/(3*density*const.e**2))
barrier = (work_eV*const.e)**1.5 - ((work_eV - bias_V)*const.e)**1.5
exponent = 4*np.sqrt(2*const.m_e)*barrier/(3*const.hbar*const.e*E0*1e8)

print(f"gap {gap_nm:.1f} nm, bias {bias_V:.1f} V, nominal field {E0:.3f} MV/cm")
print(f"potential power nu, one dielectric: {nu_air:.5f}")
print(f"coefficient (2/(3 pi))^(1/3) of (d/r)^(1/3): {(2/(3*pi))**(1/3):.4f}")
for r_nm in (0.1, 1.0, 3.0):
    law = E0*(gap_nm/(3*pi*r_nm))**(1/3)
    full = E0*exact_enhancement(r_nm/half_nm)
    print(f"r = {r_nm:.1f} nm: edge law {law:.3f}, full map {full:.3f} MV/cm")
print("sharp edge, mesh spacing and reported peak:")
for n, p in zip(meshes, peaks):
    print(f"  h = {half_nm/n:.5f} nm: peak {E0*p:.4f} MV/cm")
print(f"peak ratio at last halving: {peaks[-1]/peaks[-2]:.4f}")
print(f"ideal ratio 2^(1/3): {2**(1/3):.4f}")
print(f"growth exponent, peak: {slope_peak:.4f}")
print(f"growth exponent, mean of two edge cells: {slope_mean:.4f}")
print(f"scheme factor K from pure wedge: {scheme_factor:.4f}")
print(f"finest mesh, mean edge-cell field: {E0*means[-1]:.4f} MV/cm")
print(f"finest mesh, predicted from K: {E0*predicted:.4f} MV/cm")
print(f"largest potential error against map: {map_error:.1e} of half bias")
change = 100*(energies[-1]/energies[-2] - 1)
print(f"energy change at last halving: {change:.3f} %")
print(f"ratio of successive energy changes: {energy_ratio:.3f}")
print(f"ideal energy ratio 2^(4/3): {2**(4/3):.3f}")
print("rounded edge, one-cell peak / true peak:")
for n, q in zip(meshes, rounded):
    print(f"  R/h = {3*apex*n:.2f}: {q:.4f}")
print(f"edge radius R: {radius_nm:.1f} nm")
print(f"rounded peak, small-R law: {E0*round_simple:.4f} MV/cm")
print(f"rounded peak, full map: {E0*round_factor:.4f} MV/cm")
print(f"rounded peak, full map: {E0*round_factor*100:.2f} MV/m")
print(f"equipotential fraction delta: {delta:.5f}")
print(f"radius found by differentiation: {numeric_radius:.4f} nm")
print(f"cap relative permittivity (rough): {cap_k:.1f}")
print(f"cap: nu {nu_cap:.5f}, formula {nu_cap_formula:.5f}")
print(f"cap: field exponent nu - 1 = {nu_cap - 1:.4f}")
print(f"cap: mesh growth exponent {cap_slope:.4f}")
print(f"cap: peak at h = {half_nm/64:.5f} nm: {E0*cap_peaks[1]:.4f} MV/cm")
print(f"finite lines: edge field / ideal edge field {finite_ratio:.4f}")
print(f"electron density (rough): {density:.1e} m^-3")
print(f"metal screening length: {screening_nm:.4f} nm")
print(f"screening length / edge radius: {screening_nm/radius_nm:.4f}")
print(f"work function (rough): {work_eV:.1f} eV")
print(f"log10 of gap tunnelling probability, no image force: {-exponent/np.log(10):.1f}")
print(f"gas ionization energy (rough): {ionization_eV:.1f} eV")
print(f"energy gained in gap / ionization energy: {bias_V/ionization_eV:.3f}")
print("finished without a failed check")
```

Printed output:

```
gap 20.0 nm, bias 1.0 V, nominal field 0.500 MV/cm
potential power nu, one dielectric: 0.66667
coefficient (2/(3 pi))^(1/3) of (d/r)^(1/3): 0.5965
r = 0.1 nm: edge law 1.384, full map 1.382 MV/cm
r = 1.0 nm: edge law 0.643, full map 0.624 MV/cm
r = 3.0 nm: edge law 0.446, full map 0.397 MV/cm
sharp edge, mesh spacing and reported peak:
  h = 1.25000 nm: peak 0.7582 MV/cm
  h = 0.62500 nm: peak 0.9269 MV/cm
  h = 0.31250 nm: peak 1.1460 MV/cm
  h = 0.15625 nm: peak 1.4269 MV/cm
peak ratio at last halving: 1.2451
ideal ratio 2^(1/3): 1.2599
growth exponent, peak: 0.3162
growth exponent, mean of two edge cells: 0.3328
scheme factor K from pure wedge: 1.1731
finest mesh, mean edge-cell field: 1.3987 MV/cm
finest mesh, predicted from K: 1.3994 MV/cm
largest potential error against map: 7.2e-04 of half bias
energy change at last halving: -0.028 %
ratio of successive energy changes: 2.526
ideal energy ratio 2^(4/3): 2.520
rounded edge, one-cell peak / true peak:
  R/h = 4.24: 0.8847
  R/h = 8.49: 0.9329
  R/h = 16.97: 0.9630
  R/h = 33.94: 0.9805
edge radius R: 1.0 nm
rounded peak, small-R law: 0.9267 MV/cm
rounded peak, full map: 0.9668 MV/cm
rounded peak, full map: 96.68 MV/m
equipotential fraction delta: 0.08618
radius found by differentiation: 1.0001 nm
cap relative permittivity (rough): 5.0
cap: nu 0.55330, formula 0.55330
cap: field exponent nu - 1 = -0.4467
cap: mesh growth exponent 0.4397
cap: peak at h = 0.15625 nm: 2.3366 MV/cm
finite lines: edge field / ideal edge field 1.0495
electron density (rough): 8.5e+28 m^-3
metal screening length: 0.0553 nm
screening length / edge radius: 0.0553
work function (rough): 4.5 eV
log10 of gap tunnelling probability, no image force: -177.9
gas ionization energy (rough): 12.0 eV
energy gained in gap / ionization energy: 0.083
finished without a failed check
```
